# Why Concentration-Dependent Diffusion Moves the Midpoint of an Acid Step: a numerical check

```python
"""
Half-height position of an isolated acid step during post-exposure bake.

Result under test: for u_t = (D(u) u_x)_x starting from u = 1 (x < 0),
u = 0 (x > 0), the point u = 1/2 stays at x = 0 if D(u) = D(1-u), and moves
to x = 2 q'(1/2) sqrt(t) in general, where q(u) solves q q'' = -D(u)/2 with
q(0) = q(1) = 0.  A D that is larger on the acid-rich side moves it to x > 0.

u: acid / exposed plateau; x: position (nm); t: bake time (s);
D: diffusivity (nm^2/s); q: scaled flux as a function of u (nm/s^0.5).
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erf, erfc, erfcinv, erfinv

# Rough typical values for a 193 nm type chemically amplified resist
bake = 60.0
D_low, D_high = 0.5, 2.0
beta = np.log(D_high / D_low)
D_mid = D_low * np.exp(beta / 2)

# Finite-volume grid, deliberately not centred on the step
dx, dt = 0.25, 0.01
x = np.arange(-80 + dx / 2, 100, dx)
i0 = int(round(80 / dx))
step = np.where(x < 0, 1.0, 0.0)


def evolve(start, potential, time, loss=0.0):
    """Conservative explicit solution; potential(u) is the integral of D."""
    u = start.copy()
    for _ in range(int(round(time / dt))):
        flux = -np.diff(potential(u)) / dx
        change = np.zeros_like(u)
        change[:-1] -= flux / dx
        change[1:] += flux / dx
        u = u + dt * (change - loss * u)
    return u


def position(u, level=0.5):
    return float(np.interp(level, u[::-1], x[::-1]))


def asymmetry(u):
    return float(np.max(np.abs(u[:i0][::-1] + u[i0:2 * i0] - 1)))


def flux_curve(D, n=4000):
    """Newton solution of q q'' = -D/2; returns 2 q'(1/2) and max q."""
    h = 1.0 / n
    c = np.linspace(0, 1, n + 1)[1:-1]
    d = D(c)
    assert d.min() > 0
    q = np.sqrt(d.min()) * c * (1 - c)
    for _ in range(100):
        full = np.concatenate(([0.0], q, [0.0]))
        residual = np.diff(full, 2) / h**2 + d / (2 * q)
        bands = np.full((3, n - 1), 1 / h**2)
        bands[1] = -2 / h**2 - d / (2 * q**2)
        delta = solve_banded((1, 1), bands, -residual)
        q = q + delta
        if np.max(np.abs(delta)) < 1e-9:
            break
    else:
        raise AssertionError("flux equation did not converge")
    m = n // 2 - 1
    return (q[m + 1] - q[m - 1]) / h, q.max()


def D_exp(u):
    return D_low * np.exp(beta * u)


def pot_exp(u):
    return D_low * np.exp(beta * u) / beta


def pot_const(u):
    return D_mid * u


def pot_sym(u):
    # D = 0.5 + 6 u (1-u), symmetric about u = 1/2
    return 0.5 * u + 3 * u**2 - 2 * u**3


# Three diffusivity laws, same initial step
u_const = evolve(step, pot_const, bake)
u_sym = evolve(step, pot_sym, bake)
u_quarter = evolve(step, pot_exp, bake / 4)
u_exp = evolve(u_quarter, pot_exp, 3 * bake / 4)
s_const, s_sym, s_exp = map(position, (u_const, u_sym, u_exp))
s_quarter = position(u_quarter)
width = 2 * np.sqrt(D_mid * bake)
assert np.max(np.abs(u_const - erfc(x / width) / 2)) < 1e-3
assert abs(s_const) < 1e-4 and abs(s_sym) < 1e-4
assert asymmetry(u_const) < 1e-5 and asymmetry(u_sym) < 1e-5
assert asymmetry(u_exp) > 0.01
assert np.max(np.abs(u_sym - u_const)) > 0.01

# Similarity equation against the time-dependent solution
coef, q_max = flux_curve(D_exp)
s_ode = coef * np.sqrt(bake)
crossed = float(np.sum(u_exp[i0:]) * dx)
crossed_ode = 2 * np.sqrt(bake) * q_max
assert abs(s_ode - s_exp) < 0.02
assert abs(crossed - crossed_ode) < 0.02
assert abs(s_exp / s_quarter - 2) < 0.02
coef_const, q_const = flux_curve(lambda u: D_mid + 0 * u)
assert abs(coef_const) < 1e-6
assert abs(q_const - np.sqrt(D_mid / (4 * np.pi))) < 1e-3

# Direction, also when the slope of D vanishes at the midpoint
u_fall = evolve(step, lambda u: -D_high * np.exp(-beta * u) / beta, bake)
s_fall = position(u_fall)
coef_flat, _ = flux_curve(lambda u: 1 + 0.8 * (2 * u - 1)**3)
assert s_exp > 0.1 and s_fall < -0.1 and coef_flat > 0.01


# A tuned asymmetric D can still leave the midpoint where it was
def D_tuned(u, c):
    y = 2 * u - 1
    return 1 + 0.2 * y - c * y**3


c_zero = brentq(lambda c: flux_curve(lambda u: D_tuned(u, c))[0], 0, 1.0)


def pot_tuned(u):
    y = 2 * u - 1
    return (y + 0.1 * y**2 - c_zero * y**4 / 4) / 2


u_tuned = evolve(step, pot_tuned, bake)
s_tuned = position(u_tuned)
assert abs(s_tuned) < 0.01 and asymmetry(u_tuned) > 1e-3

# Initial velocity of a smooth antisymmetric profile
sigma = 5.0
smooth = erfc(x / (np.sqrt(2) * sigma)) / 2
v_formula = beta * D_mid / (np.sqrt(2 * np.pi) * sigma)
v_numeric = position(evolve(smooth, pot_exp, 0.1)) / 0.1
assert abs(v_numeric / v_formula - 1) < 0.03

# Weak dependence D = D0 (1 + eps (u - 1/2)): symbolic and numerical tests
X = sp.symbols("X", real=True)
T, D0 = sp.symbols("T D0", positive=True)
w = -sp.erf(X / (2 * sp.sqrt(D0 * T))) / 2
wx = sp.diff(w, X)
u1 = sp.Rational(1, 8) - w**2 / 2 - X * w * wx / 2 - D0 * T * wx**2
res = sp.diff(u1, T) - D0 * sp.diff(u1, X, 2) - D0 * sp.diff(w * wx, X)
for a, b, c in ((0.3, 0.7, 1.1), (-1.2, 1.5, 0.6), (2.0, 0.9, 1.7)):
    assert abs(sp.N(res.subs({X: a, T: b, D0: c}))) < 1e-11
weak = np.sqrt(4 * np.pi) * (1 / 8 - 1 / (4 * np.pi))
eps = 0.05
weak_num = flux_curve(lambda u: 1 + eps * (u - 0.5))[0] / eps
assert abs(weak_num / weak - 1) < 0.01
s_weak = weak * beta * np.sqrt(D_mid * bake)

# Neglected effect: second edge of an exposed space, fastest diffusivity
space = 50.0
wide = 2 * np.sqrt(D_high * bake)
s_edge = brentq(lambda p: (erf((p + space) / wide) - erf(p / wide)) / 2
                - 0.5, -10, 10)

# Neglected effect: uniform acid loss with constant D
k_loss = 0.002
u_loss = evolve(step, pot_const, bake, k_loss)
s_loss = width * erfcinv(np.exp(k_loss * bake))
s_loss_rel = position(u_loss, u_loss[0] / 2)
assert abs(position(u_loss) - s_loss) < 0.02 and abs(s_loss_rel) < 1e-3

# Neglected effect: immobile base that neutralizes acid at once, constant D
base = 0.1
lam = brentq(lambda z: (1 - base) * np.exp(-z**2)
             / (np.sqrt(np.pi) * (1 + erf(z))) - base * z, 1e-6, 5)
s_base = width * erfinv((erf(lam) - 1) / 2)
net = evolve(step - base, lambda s: D_mid * np.maximum(s, 0), bake)
assert abs(position(net, (1 - base) / 2) - s_base) < 0.05

# Neglected effect: initial profile without antisymmetry, constant D
knots, heights = [-8.0, 0.0, 12.0], [1.0, 0.5, 0.0]
s_ramp = position(evolve(np.interp(x, knots, heights), pot_const, bake))
blurred = quad(lambda y: np.interp(y, knots, heights)
               * np.exp(-((s_ramp - y) / width)**2)
               / (width * np.sqrt(np.pi)), -100, 100, points=knots,
               limit=200)[0]
assert abs(blurred - 0.5) < 1e-3 and s_ramp > 0.05

# Neglected effect: D set by local deprotection m instead of by acid
k_dep = 0.05
acid, m = step.copy(), np.zeros_like(x)
for _ in range(int(round(bake / dt))):
    D_cell = D_exp(m)
    flux = -(D_cell[1:] + D_cell[:-1]) / 2 * np.diff(acid) / dx
    m = m + dt * k_dep * acid * (1 - m)
    acid[:-1] -= dt * flux / dx
    acid[1:] += dt * flux / dx
s_dep = position(acid)
assert s_dep > 0

# Neglected effect: counting noise in a box one blur length wide
density, film, length = 0.05, 50.0, 20.0
blur = np.sqrt(2 * D_mid * bake)
number = density * film * length * blur
noise = np.sqrt(0.5 / number) * np.sqrt(4 * np.pi * D_mid * bake)


def show(label, value, unit="", digits=3):
    print(f"{label}: {round(float(value), digits) + 0.0:.{digits}f} {unit}")


show("bake time", bake, "s", 0)
show("D at u=0", D_low, "nm^2/s", 2)
show("D at u=1/2", D_mid, "nm^2/s", 2)
show("D at u=1", D_high, "nm^2/s", 2)
show("exponent beta = ln(D(1)/D(0))", beta)
show("blur length sqrt(2 D(1/2) t)", blur, "nm", 2)
show("half-height shift, constant D", s_const, "nm")
show("half-height shift, symmetric D=0.5+6u(1-u)", s_sym, "nm")
show("half-height shift, exponential D, time solver", s_exp, "nm")
show("same from flux equation", s_ode, "nm")
show("same at quarter of bake time", s_quarter, "nm")
show("shift for D falling from 2 to 0.5", s_fall, "nm")
show("2 q'(1/2), exponential D", coef, "nm/s^0.5", 4)
show("q_max, exponential D", q_max, "nm/s^0.5", 4)
show("u at x=0, exponential D", (u_exp[i0 - 1] + u_exp[i0]) / 2)
show("position of u=3/4, exponential D", position(u_exp, 0.75), "nm", 2)
show("position of u=1/4, exponential D", position(u_exp, 0.25), "nm", 2)
show("position of u=3/4, constant D", position(u_const, 0.75), "nm", 2)
show("position of u=1/4, constant D", position(u_const, 0.25), "nm", 2)
print(f"max |u(x)+u(-x)-1|, constant D: {asymmetry(u_const):.1e}")
print(f"max |u(x)+u(-x)-1|, symmetric D: {asymmetry(u_sym):.1e}")
show("max |u(x)+u(-x)-1|, exponential D", asymmetry(u_exp))
show("acid crossing x=0 / plateau, time solver", crossed, "nm")
show("same from 2 sqrt(t) q_max", crossed_ode, "nm")
show("smooth profile sigma", sigma, "nm", 1)
show("its initial midpoint velocity, formula", v_formula, "nm/s", 4)
show("same, time solver over 0.1 s", v_numeric, "nm/s", 4)
show("weak-dependence coefficient, formula", weak, "", 4)
show("same, flux equation at eps=0.05", weak_num, "", 4)
show("weak formula with eps=beta", s_weak, "nm")
show("2q'(1/2), D=1+0.8(2u-1)^3", coef_flat, "nm/s^0.5", 4)
show("tuned c in D=1+0.2y-c y^3, y=2u-1", c_zero, "nm^2/s", 4)
show("shift with tuned D", s_tuned, "nm")
show("its max |u(x)+u(-x)-1|", asymmetry(u_tuned), "", 4)
show("exposed space width", space, "nm", 0)
show("second-edge shift at D=2", s_edge, "nm")
show("acid loss rate", k_loss, "1/s")
show("loss shift of original u=1/2, constant D", s_loss, "nm")
show("loss shift of half current plateau", s_loss_rel, "nm")
show("immobile base / initial acid plateau", base, "", 2)
show("base shift of half net plateau, constant D", s_base, "nm")
show("ramp widths: high side", -knots[0], "nm", 0)
show("ramp widths: low side", knots[2], "nm", 0)
show("uneven-ramp shift, constant D", s_ramp, "nm")
show("deprotection rate at u=1", k_dep, "1/s", 2)
show("shift if D follows deprotection", s_dep, "nm")
show("acid number density", density, "1/nm^3", 2)
show("film thickness", film, "nm", 0)
show("edge length sampled", length, "nm", 0)
show("acid molecules in noise box at u=1", number, "", 0)
show("rough edge scatter from counting noise", noise, "nm", 2)
print("OK")
```

Printed output:

```
bake time: 60 s
D at u=0: 0.50 nm^2/s
D at u=1/2: 1.00 nm^2/s
D at u=1: 2.00 nm^2/s
exponent beta = ln(D(1)/D(0)): 1.386 
blur length sqrt(2 D(1/2) t): 10.95 nm
half-height shift, constant D: 0.000 nm
half-height shift, symmetric D=0.5+6u(1-u): 0.000 nm
half-height shift, exponential D, time solver: 1.737 nm
same from flux equation: 1.737 nm
same at quarter of bake time: 0.868 nm
shift for D falling from 2 to 0.5: -1.737 nm
2 q'(1/2), exponential D: 0.2243 nm/s^0.5
q_max, exponential D: 0.2895 nm/s^0.5
u at x=0, exponential D: 0.562 
position of u=3/4, exponential D: -6.57 nm
position of u=1/4, exponential D: 8.16 nm
position of u=3/4, constant D: -7.39 nm
position of u=1/4, constant D: 7.39 nm
max |u(x)+u(-x)-1|, constant D: 1.4e-13
max |u(x)+u(-x)-1|, symmetric D: 2.7e-15
max |u(x)+u(-x)-1|, exponential D: 0.124 
acid crossing x=0 / plateau, time solver: 4.485 nm
same from 2 sqrt(t) q_max: 4.485 nm
smooth profile sigma: 5.0 nm
its initial midpoint velocity, formula: 0.1106 nm/s
same, time solver over 0.1 s: 0.1098 nm/s
weak-dependence coefficient, formula: 0.1610 
same, flux equation at eps=0.05: 0.1610 
weak formula with eps=beta: 1.729 nm
2q'(1/2), D=1+0.8(2u-1)^3: 0.0956 nm/s^0.5
tuned c in D=1+0.2y-c y^3, y=2u-1: 0.5483 nm^2/s
shift with tuned D: 0.000 nm
its max |u(x)+u(-x)-1|: 0.0160 
exposed space width: 50 nm
second-edge shift at D=2: -0.024 nm
acid loss rate: 0.002 1/s
loss shift of original u=1/2, constant D: -1.758 nm
loss shift of half current plateau: 0.000 nm
immobile base / initial acid plateau: 0.10 
base shift of half net plateau, constant D: -1.070 nm
ramp widths: high side: 8 nm
ramp widths: low side: 12 nm
uneven-ramp shift, constant D: 0.933 nm
deprotection rate at u=1: 0.05 1/s
shift if D follows deprotection: 1.921 nm
acid number density: 0.05 1/nm^3
film thickness: 50 nm
edge length sampled: 20 nm
acid molecules in noise box at u=1: 548 
rough edge scatter from counting noise: 0.83 nm
OK
```
